# Absolute phase shifts for testing pseudopotentials with Calogero's equation: a numerical check

```python
"""Absolute phase shifts from Calogero's variable-phase equation, boron atom.

Result under test (hartree atomic units, E = k^2/2, U = 2V):
    delta'(r) = -(U/k) (cos(delta) jh - sin(delta) nh)^2,   delta(0) = 0,
gives the phase shift without modulo-pi ambiguity; jh = x j_l(x), nh = x y_l(x),
x = k r. The scaled angle theta, tan(delta) = w tan(theta) with
w = x^(2l+1)/(1+x^(2l+1)), keeps the branch and removes the steep steps.
AE: all-electron screened potential (Dirac exchange only, spherical atom).
PS: Troullier-Martins screened pseudopotential, one local potential per l.
rV denotes r*V(r); u is the radial function r*R(r); Z is the nuclear charge.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eig
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

Z = 5
R_MAX, R_CUT = 50.0, 1.5
HARTREE_EV = physical_constants["Hartree energy in eV"][0]

# ---------- mapped Chebyshev mesh on [0, R_MAX] ----------
N, SCALE = 100, 2.0
index = np.arange(N + 1)
x_mesh = -np.cos(np.pi * index / N)
bary = (-1.0) ** index
bary[[0, -1]] *= 0.5
gap = x_mesh[:, None] - x_mesh[None, :]
np.fill_diagonal(gap, 1.0)
D = bary[None, :] / bary[:, None] / gap
np.fill_diagonal(D, 0.0)
np.fill_diagonal(D, -D.sum(axis=1))
edge = 2 * SCALE / R_MAX
r = SCALE * (1 + x_mesh) / (1 - x_mesh + edge)
D = D / (SCALE * (2 + edge) / (1 - x_mesh + edge) ** 2)[:, None]
D2 = D @ D
weights = np.zeros(N + 1)
weights[1:] = np.linalg.inv(D[1:, 1:])[-1]
r_safe = np.maximum(r, 1e-9)


def from_mesh(values, radii):
    """Barycentric interpolation of mesh values at arbitrary radii."""
    radii = np.atleast_1d(radii)
    xx = (radii * (1 + edge) - SCALE) / (radii + SCALE)
    diff = xx[:, None] - x_mesh[None, :]
    diff[diff == 0] = 1e-200
    ratio = bary / diff
    return (ratio @ values) / ratio.sum(axis=1)


def bound_states(l, rV, count):
    """All eigenvalues and the lowest normalized radial functions."""
    ri = r[1:-1]
    H = -0.5 * D2[1:-1, 1:-1] + np.diag(l * (l + 1) / (2 * ri**2) + rV[1:-1] / ri)
    e, v = eig(H)
    order = np.argsort(e.real)
    u = np.zeros((N + 1, count))
    u[1:-1] = v[:, order[:count]].real
    return e.real[order], u / np.sqrt(weights @ u**2)


# ---------- self-consistent atom 1s2 2s2 2p1 ----------
rV_atom = -(1 + (Z - 1) * np.exp(-r))
for iteration in range(150):
    e_s, u_s = bound_states(0, rV_atom, 2)
    e_p, u_p = bound_states(1, rV_atom, 1)
    n_rad = 2 * u_s[:, 0] ** 2 + 2 * u_s[:, 1] ** 2 + u_p[:, 0] ** 2
    rVh = np.zeros(N + 1)
    rVh[-1] = Z
    source = -n_rad[1:-1] / r[1:-1] - D2[1:-1, -1] * Z
    rVh[1:-1] = np.linalg.solve(D2[1:-1, 1:-1], source)
    rVx = -r * np.cbrt(3 * n_rad / (4 * np.pi**2 * r_safe**2))
    rV_new = -Z + rVh + rVx
    change = np.max(np.abs(rV_new - rV_atom)[r < 25])
    rV_atom = rV_atom + 0.4 * (rV_new - rV_atom)
    if change < 1e-9:
        break
assert change < 1e-7
e_s, u_s = bound_states(0, rV_atom, 2)
e_p, u_p = bound_states(1, rV_atom, 1)
kinetic = 2 * e_s[0] + 2 * e_s[1] + e_p[0] - weights @ (n_rad * rV_atom / r_safe)
potential = weights @ (n_rad / r_safe * (-Z + rVh / 2 + 0.75 * rVx))
assert abs(2 * kinetic + potential) / kinetic < 1e-5      # virial theorem

# ---------- Troullier-Martins pseudopotentials ----------
gauss_x, gauss_w = np.polynomial.legendre.leggauss(60)
r_gauss, w_gauss = R_CUT * (1 + gauss_x) / 2, R_CUT * gauss_w / 2


def falling(n, m):
    return float(np.prod([n - i for i in range(m)])) if m else 1.0


def pseudize(l, energy, u):
    """Return screened V_ps(r < R_CUT), AE core norm, PS core norm, u(R_CUT)."""
    uc, duc = from_mesh(u, R_CUT)[0], from_mesh(D @ u, R_CUT)[0]
    if uc < 0:
        u, uc, duc = -u, -uc, -duc
    rc, a = R_CUT, l + 1
    V = from_mesh(rV_atom, rc)[0] / rc
    V1 = (from_mesh(D @ rV_atom, rc)[0] - V) / rc
    V2 = (from_mesh(D2 @ rV_atom, rc)[0] - 2 * V1) / rc
    p0 = np.log(uc / rc**a)
    p1 = duc / uc - a / rc
    p2 = 2 * (V - energy) - 2 * a * p1 / rc - p1**2
    p3 = 2 * V1 + 2 * a * p1 / rc**2 - 2 * a * p2 / rc - 2 * p1 * p2
    p4 = (2 * V2 - 4 * a * p1 / rc**3 + 4 * a * p2 / rc**2 - 2 * a * p3 / rc
          - 2 * p2**2 - 2 * p1 * p3)
    target = np.array([p0, p1 * rc, p2 * rc**2, p3 * rc**3, p4 * rc**4])
    norm_ae = w_gauss @ from_mesh(u, r_gauss) ** 2
    powers = [0, 6, 8, 10, 12]
    matrix = np.array([[falling(n, m) for n in powers] for m in range(5)])

    def exponent(a2):
        a4 = -a2**2 / (2 * l + 5)
        known = [a2 * falling(2, m) + a4 * falling(4, m) for m in range(5)]
        coef = np.zeros(13)
        coef[2], coef[4] = a2, a4
        coef[powers] = np.linalg.solve(matrix, target - np.array(known))
        return Polynomial(coef)

    def norm_ps(a2):
        p = exponent(a2)(r_gauss / rc)
        return w_gauss @ (r_gauss ** (2 * a) * np.exp(2 * p))

    def excess(a2):
        return np.log(norm_ps(a2) / norm_ae)

    scan = np.linspace(-8, 8, 321)
    val = np.array([excess(q) for q in scan])
    roots = [brentq(excess, scan[i], scan[i + 1], xtol=1e-13)
             for i in range(len(scan) - 1) if val[i] * val[i + 1] < 0]
    assert roots
    a2 = min(roots, key=abs)
    p = exponent(a2)
    dp, ddp = p.deriv(), p.deriv(2)

    def V_inside(radii):
        s = np.minimum(radii / rc, 1.0)
        return energy + (a * dp(s) / s + (ddp(s) + dp(s) ** 2) / 2) / rc**2

    return V_inside, norm_ae, norm_ps(a2), uc


reference = {0: (e_s[1], u_s[:, 1]), 1: (e_p[0], u_p[:, 0])}
pseudo = {l: pseudize(l, *reference[l]) for l in (0, 1)}

# ---------- potentials on a logarithmic grid (with half steps) ----------
STEPS = 6000
t_half = np.linspace(np.log(1e-6), np.log(R_MAX), 2 * STEPS + 1)
rad = np.exp(t_half)
rV_table, spline, n_bound = {}, {}, {}
rV_ae = from_mesh(rV_atom, rad)
for l in (0, 1):
    V_in = pseudo[l][0]
    rV_table["AE", l] = rV_ae
    rV_table["PS", l] = np.where(rad < R_CUT, rad * V_in(rad), rV_ae)
    mesh_ps = np.where(r < R_CUT, r * V_in(r_safe), rV_atom)
    levels_ae = bound_states(l, rV_atom, 1)[0]
    levels_ps = bound_states(l, mesh_ps, 1)[0]
    n_bound["AE", l] = int(np.sum(levels_ae < -1e-6))
    n_bound["PS", l] = int(np.sum(levels_ps < -1e-6))
    assert abs(levels_ps[0] - reference[l][0]) < 2e-5     # valence level kept
for key, table in rV_table.items():
    spline[key] = CubicSpline(t_half, table)


def riccati(l, x):
    return x * spherical_jn(l, x), x * spherical_yn(l, x)


def to_delta(theta, w):
    s, c = np.sin(theta), np.cos(theta)
    return theta + np.arctan2((w - 1) * s * c, c * c + w * s * s)


def phase_history(kind, l, k):
    """Fixed-step RK4 for theta in ln r, all wave numbers k at once."""
    rr = rad[:, None]
    x = rr * k
    jh, nh = riccati(l, x)
    big = x ** (2 * l + 1)
    w = big / (1 + big)
    P, Q = jh * np.sqrt(rr / (k * w)), -nh * np.sqrt(rr * w / k)
    U = 2 * rV_table[kind, l] / rad
    damp = (2 * l + 1) / (1 + big)

    def slope(i, th):
        s, c = np.sin(th), np.cos(th)
        return -U[i] * (P[i] * c + Q[i] * s) ** 2 - damp[i] * s * c

    h = t_half[2] - t_half[0]
    theta = np.empty((STEPS + 1, len(k)))
    theta[0] = -U[0] * rad[0] ** 2 / ((2 * l + 2) * (2 * l + 1) ** 2)
    for n in range(STEPS):
        th, i = theta[n], 2 * n
        f1 = slope(i, th)
        f2 = slope(i + 1, th + h / 2 * f1)
        f3 = slope(i + 1, th + h / 2 * f2)
        f4 = slope(i + 2, th + h * f3)
        theta[n + 1] = th + h / 6 * (f1 + 2 * f2 + 2 * f3 + f4)
    return theta, w[::2], to_delta(theta[-1], w[-1])


def wave(kind, l, energy, grid):
    """Regular solution u, u' of the radial Schroedinger equation."""
    r0, pot = 1e-5, spline[kind, l]
    W = float(pot(np.log(r0)))
    y0 = [1 + W * r0 / (l + 1), (l + 1 + W * r0 * (l + 2) / (l + 1)) / r0]

    def rhs(q, y):
        return [y[1], (l * (l + 1) / q**2 + 2 * pot(np.log(q)) / q - 2 * energy) * y[0]]

    sol = solve_ivp(rhs, (r0, grid[-1]), y0, method="DOP853", t_eval=grid,
                    rtol=1e-10, atol=1e-10)
    assert sol.success
    return sol.y


def sine_cosine_parts(l, k, q, u, du):
    """A sin(delta) and A cos(delta) from u and u'."""
    x = k * q
    jh, nh = riccati(l, x)
    djh = spherical_jn(l, x) + x * spherical_jn(l, x, derivative=True)
    dnh = spherical_yn(l, x) + x * spherical_yn(l, x, derivative=True)
    return u * djh - du / k * jh, u * dnh - du / k * nh


def turns(f, df):
    return np.pi * np.sum(f[1:] * f[:-1] < 0) + np.arctan2(f[-1], df[-1]) % np.pi


# ---------- phase shifts for all cases ----------
K_LOW, K_HIGH = 0.005, 30.0
E_table = np.array([0.1, 0.5, 1.0, 2.0, 5.0, 20.0, 100.0, K_HIGH**2 / 2])
k_scan = np.geomspace(0.5, K_HIGH, 40)
k_all = np.concatenate([[K_LOW], np.sqrt(2 * E_table), k_scan])
cases = [("AE", 0), ("PS", 0), ("AE", 1), ("PS", 1)]
history = {case: phase_history(*case, k_all) for case in cases}
delta = {case: history[case][2] for case in cases}

# Threshold value against the number of bound states found by diagonalization.
for case in cases:
    assert abs(delta[case][0] / np.pi - n_bound[case]) < 0.25

# Absolute phases against node counting and matching of the wave function.
grid = np.concatenate([np.geomspace(1e-4, 1, 400), np.linspace(1.02, R_MAX, 2000)])
worst = 0.0
for case in cases:
    l = case[1]
    for energy in (0.1, 1.0, 5.0):
        k = np.sqrt(2 * energy)
        u, du = wave(*case, energy, grid)
        free = riccati(l, k * grid)[0]
        dfree = (spherical_jn(l, k * grid)
                 + k * grid * spherical_jn(l, k * grid, derivative=True))
        S, C = sine_cosine_parts(l, k, grid[-1], u[-1], du[-1])
        base = np.arctan2(S, C)
        total = turns(u, du / k) - turns(free, dfree)
        expected = base + np.pi * np.round((total - base) / np.pi)
        found = delta[case][1 + list(E_table).index(energy)]
        worst = max(worst, abs(found - expected))
assert worst < 1e-5

# High-energy limit against the first Born integral.
born = {}
for case in cases[:2]:
    jh = riccati(0, K_HIGH * rad)[0]
    born[case] = -trapezoid(2 * rV_table[case] * jh**2, t_half) / K_HIGH
    assert abs(born[case] - delta[case][len(E_table)]) < 0.02

# AE and PS agree at low energy up to pi per removed core state.
for l in (0, 1):
    removed = n_bound["AE", l] - n_bound["PS", l]
    assert removed == 1 - l
    offset = delta["AE", l] - delta["PS", l] - np.pi * removed
    assert np.max(np.abs(offset[:2])) < 0.05

# Energy where the s-wave offset has fallen to pi/2.
first = 1 + len(E_table)
offset_s = (delta["AE", 0] - delta["PS", 0])[first:]
hit = int(np.argmax(offset_s < np.pi / 2))
assert hit > 0
k_fine = np.linspace(k_scan[hit - 1], k_scan[hit], 9)
fine = phase_history("AE", 0, k_fine)[2] - phase_history("PS", 0, k_fine)[2]
j = int(np.argmax(fine < np.pi / 2))
k_half = np.interp(np.pi / 2, [fine[j], fine[j - 1]], [k_fine[j], k_fine[j - 1]])
E_half = k_half**2 / 2

# ---------- steps of the phase function at low energy ----------
t_full = t_half[::2]


def first_crossing(values):
    i = int(np.argmax(values > 0))
    assert i > 0
    part = values[i - 1] / (values[i - 1] - values[i])
    return np.exp(t_full[i - 1] + part * (t_full[i] - t_full[i - 1]))


steps = []
for case in cases:
    theta, w = history[case][0][:, 0], history[case][1][:, 0]
    for n in range(1, n_bound[case] + 1):
        mid = theta - (n - 0.5) * np.pi
        r_step = first_crossing(mid)
        width = first_crossing(mid - np.arctan(w)) - first_crossing(mid + np.arctan(w))
        U_step = 2 * float(spline[case](np.log(r_step))) / r_step
        nh = riccati(case[1], K_LOW * r_step)[1]
        predicted = 2 * K_LOW / (abs(U_step) * nh**2)
        assert abs(width / predicted - 1) < 0.05
        steps.append((case, n, r_step, width, predicted))


# ---------- Jacobians, error propagation and solver work (AE) ----------
def direct_rhs(t, y, l, k):
    q = np.exp(t)
    jh, nh = riccati(l, k * q)
    return -2 * spline["AE", l](t) / k * (np.cos(y) * jh - np.sin(y) * nh) ** 2


def scaled_rhs(t, y, l, k):
    x = k * np.exp(t)
    jh, nh = riccati(l, x)
    big = x ** (2 * l + 1)
    w = big / (1 + big)
    s, c = np.sin(y), np.cos(y)
    return (-2 * spline["AE", l](t) / (k * w) * (jh * c - w * nh * s) ** 2
            - (2 * l + 1) / (1 + big) * s * c)


jacobian, propagation = {}, {}
for l in (0, 1):
    q, k = 1e-4, 1.0
    t = np.log(q)
    th = 2 * Z * q / ((2 * l + 2) * (2 * l + 1) ** 2)
    small = (k * q) ** (2 * l + 1)
    d, e = th * small, 1e-3 * small
    J_direct = (direct_rhs(t, d + e, l, k) - direct_rhs(t, d - e, l, k)) / (2 * e * q)
    J_scaled = (scaled_rhs(t, th + 1e-4, l, k) - scaled_rhs(t, th - 1e-4, l, k)) / 2e-4
    assert abs(J_direct / (4 * Z / (2 * l + 1)) - 1) < 0.01
    assert abs(J_scaled + 2 * l + 1) < 0.01
    jacobian[l] = (float(J_direct), float(J_scaled))

    ends = np.array([0.3, 10.0])
    u, du = wave("AE", l, 0.5, ends)
    S, C = sine_cosine_parts(l, 1.0, ends, u, du)
    amplitude2 = S**2 + C**2
    out = [solve_ivp(direct_rhs, np.log(ends), [np.arctan(S[0] / C[0]) + shift],
                     method="DOP853", args=(l, 1.0), rtol=1e-11, atol=1e-13).y[0, -1]
           for shift in (1e-5, -1e-5)]
    measured = (out[0] - out[1]) / 2e-5
    assert abs(measured / (amplitude2[0] / amplitude2[1]) - 1) < 1e-3
    propagation[l] = (measured, amplitude2[0] / amplitude2[1])

work = []
span = (np.log(1e-4), np.log(R_MAX))
options = dict(rtol=1e-9, atol=1e-12)
for l in (0, 1):
    for k in (1.0, 0.1, 0.01):
        th = 2 * Z * 1e-4 / ((2 * l + 2) * (2 * l + 1) ** 2)
        big0, big1 = (k * 1e-4) ** (2 * l + 1), (k * R_MAX) ** (2 * l + 1)
        a = solve_ivp(direct_rhs, span, [th * big0], method="DOP853",
                      args=(l, k), **options)
        b = solve_ivp(scaled_rhs, span, [th], method="DOP853", args=(l, k), **options)
        assert a.success and b.success
        assert abs(a.y[0, -1] - to_delta(b.y[0, -1], big1 / (1 + big1))) < 1e-4
        work.append((l, k, a.nfev, b.nfev))
        if k == 0.01:
            assert a.nfev > b.nfev
            if l == 0:
                implicit = solve_ivp(direct_rhs, span, [th * big0], method="Radau",
                                     args=(l, k), **options)
                assert implicit.success and implicit.nfev > a.nfev
                implicit_steps, explicit_steps = len(implicit.t) - 1, len(a.t) - 1
                assert implicit_steps > explicit_steps

# ---------- norm conservation and the energy slope of u'/u ----------
slopes = {}
for case in cases:
    l = case[1]
    energy, h = reference[l][0], 5e-3
    logder = []
    for shift in (h, -h):
        u, du = wave(*case, energy + shift, np.array([R_CUT]))
        logder.append(du[0] / u[0])
    numeric = (logder[0] - logder[1]) / (2 * h)
    norm = pseudo[l][1] if case[0] == "AE" else pseudo[l][2]
    formula = -2 * norm / pseudo[l][3] ** 2
    assert abs(numeric / formula - 1) < 1e-3
    slopes[case] = (numeric, formula)

# ---------- output ----------
print(f"Boron Z = {Z}, r_c = {R_CUT} bohr, r_max = {R_MAX:.0f} bohr")
print(f"total energy {kinetic + potential:.4f} hartree")
print(f"levels 1s {e_s[0]:.4f}, 2s {e_s[1]:.4f}, 2p {e_p[0]:.4f} hartree")
for l in (0, 1):
    print(f"l={l} V_ps(0) = {float(pseudo[l][0](1e-6)):.3f} hartree, "
          f"core norm {pseudo[l][1]:.4f}")
for case in cases:
    print(f"{case[0]} l={case[1]}: bound states {n_bound[case]}, "
          f"delta/pi at k={K_LOW} 1/bohr: {delta[case][0] / np.pi:.4f}")
print("E(hartree)  s: AE, PS, AE-PS (rad)   p: AE, PS, AE-PS (rad)")
for i, energy in enumerate(E_table, start=1):
    row = [delta[case][i] for case in cases]
    print(f"{energy:7.1f}  {row[0]:7.4f} {row[1]:7.4f} {row[0] - row[1]:7.4f}"
          f"   {row[2]:7.4f} {row[3]:7.4f} {row[2] - row[3]:7.4f}")
print(f"largest deviation from wave-function phases {worst:.1e} rad")
print(f"Born s phase at k={K_HIGH:.0f} 1/bohr: AE {born['AE', 0]:.4f}, "
      f"PS {born['PS', 0]:.4f} rad")
print(f"s offset AE-PS = pi/2 at {E_half:.2f} hartree = {E_half * HARTREE_EV:.0f} eV")
print(f"pi-steps at k={K_LOW} 1/bohr: radius, width, predicted width (bohr)")
for case, n, r_step, width, predicted in steps:
    print(f"{case[0]} l={case[1]} step {n}: {r_step:.4f} {width:.3e} {predicted:.3e}")
for l in (0, 1):
    print(f"l={l} r=1e-4 bohr: J_delta {jacobian[l][0]:.3f} 1/bohr, "
          f"J_theta in ln r {jacobian[l][1]:.3f}")
    print(f"l={l} k=1, error factor 0.3 to 10 bohr: {propagation[l][0]:.5f}, "
          f"amplitude ratio {propagation[l][1]:.5f}")
print("right-hand-side calls (DOP853, rtol 1e-9): l, k (1/bohr), direct, scaled")
for l, k, n_direct, n_scaled in work:
    print(f"{l}  {k:5.2f}  {n_direct:6d}  {n_scaled:6d}")
print(f"direct l=0 k=0.01: Radau {implicit_steps} steps, {implicit.nfev} calls; "
      f"DOP853 {explicit_steps} steps")
for case in cases:
    print(f"{case[0]} l={case[1]} d(u'/u)/dE at r_c: {slopes[case][0]:.4f}, "
          f"from norm {slopes[case][1]:.4f} 1/(bohr hartree)")
print("OK")
```

Printed output:

```
Boron Z = 5, r_c = 1.5 bohr, r_max = 50 bohr
total energy -24.0504 hartree
levels 1s -6.5022, 2s -0.3054, 2p -0.1000 hartree
l=0 V_ps(0) = 1.323 hartree, core norm 0.3281
l=1 V_ps(0) = -5.570 hartree, core norm 0.2806
AE l=0: bound states 3, delta/pi at k=0.005 1/bohr: 2.9548
PS l=0: bound states 2, delta/pi at k=0.005 1/bohr: 1.9549
AE l=1: bound states 1, delta/pi at k=0.005 1/bohr: 1.0000
PS l=1: bound states 1, delta/pi at k=0.005 1/bohr: 1.0000
E(hartree)  s: AE, PS, AE-PS (rad)   p: AE, PS, AE-PS (rad)
    0.1   5.9969  2.8576  3.1394    3.3710  3.3704  0.0006
    0.5   4.7910  1.6586  3.1324    2.6997  2.6945  0.0053
    1.0   4.2318  1.1150  3.1167    2.3952  2.3787  0.0165
    2.0   3.6710  0.6111  3.0599    2.1038  2.0524  0.0514
    5.0   2.9493  0.2324  2.7169    1.7452  1.5634  0.1818
   20.0   1.9774  0.1576  1.8198    1.2575  0.8855  0.3720
  100.0   1.1509  0.0719  1.0790    0.8044  0.4169  0.3875
  450.0   0.6638  0.0340  0.6297    0.4977  0.1988  0.2989
largest deviation from wave-function phases 1.1e-09 rad
Born s phase at k=30 1/bohr: AE 0.6613, PS 0.0341 rad
s offset AE-PS = pi/2 at 32.22 hartree = 877 eV
pi-steps at k=0.005 1/bohr: radius, width, predicted width (bohr)
AE l=0 step 1: 0.1675 2.186e-04 2.184e-04
AE l=0 step 2: 1.3020 4.527e-03 4.530e-03
AE l=0 step 3: 8.7817 4.357e-01 4.320e-01
PS l=0 step 1: 1.3054 4.269e-03 4.270e-03
PS l=0 step 2: 8.7704 4.338e-01 4.301e-01
AE l=1 step 1: 2.0319 1.111e-06 1.111e-06
PS l=1 step 1: 2.0322 1.112e-06 1.111e-06
l=0 r=1e-4 bohr: J_delta 20.007 1/bohr, J_theta in ln r -0.998
l=0 k=1, error factor 0.3 to 10 bohr: 2.28946, amplitude ratio 2.28946
l=1 r=1e-4 bohr: J_delta 6.666 1/bohr, J_theta in ln r -2.999
l=1 k=1, error factor 0.3 to 10 bohr: 56.36436, amplitude ratio 56.36436
right-hand-side calls (DOP853, rtol 1e-9): l, k (1/bohr), direct, scaled
0   1.00    1754    1394
0   0.10    2258    1178
0   0.01    3194    1130
1   1.00    1370    1586
1   0.10    1850    1058
1   0.01    2582    1034
direct l=0 k=0.01: Radau 2237 steps, 16384 calls; DOP853 177 steps
AE l=0 d(u'/u)/dE at r_c: -1.2437, from norm -1.2437 1/(bohr hartree)
PS l=0 d(u'/u)/dE at r_c: -1.2437, from norm -1.2437 1/(bohr hartree)
AE l=1 d(u'/u)/dE at r_c: -1.5051, from norm -1.5051 1/(bohr hartree)
PS l=1 d(u'/u)/dE at r_c: -1.5051, from norm -1.5051 1/(bohr hartree)
OK
```
